# Phonon damping by uncorrelated elastic disorder in d dimensions: verification in Python

```python
"""Long-wave damping by short-range elastic disorder in d dimensions.
Result under test (energy damping rate of the mean wave, polarization a):
  rate_a = pi K_d/(2 rho^2) w^(d+1) sum_b A_ab/(c_a^2 c_b^(d+2))
K_d = (area of unit sphere)/(2 pi)^d, w = angular frequency, rho = density,
c_L, c_T = sound speeds, A_ab = angular average of the squared vertex times
the space integrals W of the correlations of the moduli lambda and mu.
Scalar waves: rate = pi K_d W c k^(d+1)/(2 d), W for relative fluctuations.
"""
import numpy as np
import scipy.sparse as sp
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, curve_fit
from scipy.special import gamma, jv, jvp, hankel1, h1vp

pi = np.pi


def sphere_area(d):
    return 2 * pi**(d / 2) / gamma(d / 2)


def shell_constant(d):
    return sphere_area(d) / (2 * pi)**d


def scalar_rate(d, k, c, W):
    return pi * shell_constant(d) * W * c * k**(d + 1) / (2 * d)


def strengths(d, W_ll, W_lm, W_mm):
    """Closed angular averages A_ab."""
    s = d * (d + 2)
    return {"LL": W_ll + 4 * W_lm / d + 12 * W_mm / s,
            "LT": 4 * (d - 1) * W_mm / s,
            "TL": 4 * W_mm / s, "TT": 2 * W_mm / (d + 2)}


def born_rates(d, w, rho, c, A):
    pre = pi * shell_constant(d) * w**(d + 1) / (2 * rho**2)
    return {ab: pre * A[ab] / (c[ab[0]]**2 * c[ab[1]]**(d + 2)) for ab in A}


def density_rates(d, w, c, W_rho):
    """Transverse wave scattered by relative density fluctuations."""
    pre = pi * shell_constant(d) * w**(d + 1) * W_rho / 2
    return {"TT": pre * (d - 1) / d / c["T"]**d,
            "TL": pre / d / c["L"]**d}


# --- Exact scalar scattering by one weak ball of radius 1, d = 1..4 ---
def radial(d, l, z, bessel):
    p = d / 2 - 1
    value = z**(-p) * bessel(l + p, z)
    slope = l * value / z - z**(-p) * bessel(l + p + 1, z)
    return value, slope


def exact_cross_section(d, k, contrast):
    degeneracy = {1: [1, 1], 2: [1, 2, 2, 2],
                  3: [1, 3, 5, 7], 4: [1, 4, 9, 16]}[d]
    mu_in = 1 + contrast
    k_in = k / np.sqrt(mu_in)
    total = 0.0
    for l, number in enumerate(degeneracy):
        j, dj = radial(d, l, k, jv)
        h, dh = radial(d, l, k, hankel1)
        ji, dji = radial(d, l, k_in, jv)
        flux_in = mu_in * k_in * dji
        a = -(k * dj * ji - flux_in * j) / (k * dh * ji - flux_in * h)
        total += number * abs(a)**2
    return 4 * (2 * pi / k)**(d - 1) / sphere_area(d) * total


print("Exact ball scattering / Born law, and exponent:")
for d in (1, 2, 3, 4):
    contrast, k1, k2 = 1e-3, 0.02, 0.03
    volume = sphere_area(d) / d
    s1 = exact_cross_section(d, k1, contrast)
    s2 = exact_cross_section(d, k2, contrast)
    ratio = s1 / scalar_rate(d, k1, 1.0, (volume * contrast)**2)
    exponent = np.log(s2 / s1) / np.log(k2 / k1)
    # tolerance: finite contrast and finite k times radius
    assert abs(ratio - 1) < 0.01 and abs(exponent - d - 1) < 0.02
    print(f"  d={d}: ratio {ratio:.4f}, exponent {exponent:.3f}")


# --- Exact in-plane elastic scattering by one weak cylinder, radius 1 ---
def boundary_column(kind, q, lam, mu, m, f, df):
    """u_r, u_theta, sigma_rr, sigma_rtheta at r=1 for one potential."""
    Z, Zp = f(m, q), df(m, q)
    Zpp = -Zp / q - (1 - m**2 / q**2) * Z
    mixed = 2j * mu * m * (q * Zp - Z)
    if kind == "L":
        return np.array([q * Zp, 1j * m * Z,
                         -lam * q**2 * Z + 2 * mu * q**2 * Zpp, mixed])
    return np.array([1j * m * Z, -q * Zp, mixed,
                     mu * (-q**2 * Zpp + q * Zp - m**2 * Z)])


def cylinder_rates(w, lam, mu, dlam, dmu, drho):
    """Exact scattering rates per number density; outer density is 1."""
    lam_i, mu_i, rho_i = lam + dlam, mu + dmu, 1 + drho
    c = {"L": np.sqrt(lam + 2 * mu), "T": np.sqrt(mu)}
    q = {a: w / c[a] for a in "LT"}
    q_i = {"L": w * np.sqrt(rho_i / (lam_i + 2 * mu_i)),
           "T": w * np.sqrt(rho_i / mu_i)}
    rates = {"LL": 0.0, "LT": 0.0, "TL": 0.0, "TT": 0.0}
    for m in range(-3, 4):
        outer = [boundary_column(b, q[b], lam, mu, m, hankel1, h1vp)
                 for b in "LT"]
        inner = [-boundary_column(b, q_i[b], lam_i, mu_i, m, jv, jvp)
                 for b in "LT"]
        matrix = np.column_stack(outer + inner)
        for a in "LT":
            rhs = -boundary_column(a, q[a], lam, mu, m, jv, jvp)
            amplitude = np.linalg.solve(matrix, rhs)
            for i, b in enumerate("LT"):
                rates[a + b] += 4 * c[a]**2 / w * abs(amplitude[i])**2
    return rates, c


w_test, dl, dm = 0.04, 0.7e-3, 1.0e-3
exact, c_test = cylinder_rates(w_test, 1.3, 1.0, dl, dm, 0.0)
A2 = strengths(2, (pi * dl)**2, pi**2 * dl * dm, (pi * dm)**2)
law = born_rates(2, w_test, 1.0, c_test, A2)
print("Exact elastic cylinder / Born law (d=2):")
for ab in exact:
    assert abs(exact[ab] / law[ab] - 1) < 0.03  # finite q times radius
print("  " + ", ".join(f"{ab} {exact[ab]/law[ab]:.4f}" for ab in exact))
exact, _ = cylinder_rates(w_test, 1.3, 1.0, 0.0, 0.0, 1e-3)
law = density_rates(2, w_test, c_test, (pi * 1e-3)**2)
for ab in law:
    assert abs(exact[ab] / law[ab] - 1) < 0.03
print("  density only: " +
      ", ".join(f"{ab} {exact[ab]/law[ab]:.4f}" for ab in law))


# --- Vertex averages in d=3 from the full elastic tensor ---
def tensor_strengths(dlam, dmu, q=None, xi=0.0):
    """Angular quadrature; correlation exp(-r^2/xi^2) if xi > 0."""
    one = np.eye(3)
    C = (dlam * np.einsum("ij,kl->ijkl", one, one)
         + dmu * (np.einsum("ik,jl->ijkl", one, one)
                  + np.einsum("il,jk->ijkl", one, one)))
    x, wx = np.polynomial.legendre.leggauss(24)
    ph = 2 * pi * np.arange(16) / 16
    X, P = [g.ravel() for g in np.meshgrid(x, ph, indexing="ij")]
    weight = np.repeat(wx, 16) / 32
    S = np.sqrt(1 - X**2)
    out = np.array([S * np.cos(P), S * np.sin(P), X])
    e_th = np.array([X * np.cos(P), X * np.sin(P), -S])
    e_ph = np.array([-np.sin(P), np.cos(P), 0 * P])
    k_in = one[2]
    result = {}
    for a, e_in in (("L", one[2]), ("T", one[0])):
        for b, pols in (("L", [out]), ("T", [e_th, e_ph])):
            form = 1.0
            if xi > 0:
                Q = q[a] * k_in[:, None] - q[b] * out
                form = np.exp(-(Q**2).sum(0) * xi**2 / 4)
            square = sum(np.einsum("ijkl,i,j,kn,ln->n", C, k_in, e_in,
                                   out, e)**2 for e in pols)
            result[a + b] = float(np.sum(weight * square * form))
    return result


numeric = tensor_strengths(0.7, 1.3)
closed = strengths(3, 0.7**2, 0.7 * 1.3, 1.3**2)
for ab in closed:
    assert abs(numeric[ab] / closed[ab] - 1) < 1e-10


# --- Mean-wave decay in a random two-dimensional lattice ---
def lattice_decay(modes, side=128, rms=0.2, samples=24, dt=0.5):
    """Spacing, density and mean modulus are 1. Observation ends before
    a wave can cross the periodic box."""
    rng = np.random.default_rng(7)
    G = (sp.eye(side, k=1) + sp.eye(side, k=1 - side)
         - sp.eye(side)).tocsr()
    I = sp.eye(side, format="csr")
    gx, gy = sp.kron(G, I).tocsr(), sp.kron(I, G).tocsr()
    columns = []
    for m in modes:
        phase = 2 * pi * m * np.arange(side) / side
        for f in (np.cos, np.sin):
            wave = np.sqrt(2) * f(phase) / side
            columns += [np.repeat(wave, side), np.tile(wave, side)]
    start = np.ascontiguousarray(np.array(columns).T)
    times = np.arange(1, 121)
    signal = np.zeros((len(times), len(modes)))
    for _ in range(samples):
        mod = 1 + rms * np.sqrt(3) * rng.uniform(-1, 1, side**2)
        M = sp.diags(mod)
        D = gx.T @ M @ gx + gy.T @ M @ gy
        twice = (2 * sp.eye(side**2) - dt**2 * D).tocsr()
        old, new = start, 0.5 * (twice @ start)
        for n in range(len(times)):
            # overlap at doubled time from the norm at this time
            C = 2 * np.einsum("ij,ij->j", new, new) - 1
            signal[n] += C.reshape(len(modes), 4).mean(1) / samples
            old, new = new, twice @ new - old
    fits = []
    use = times >= 15
    for i, m in enumerate(modes):
        guess = 2 * np.sin(pi * m / side) * (1 - rms**2 / 4)
        par, _ = curve_fit(
            lambda t, a, g, w, p: a * np.exp(-g * t / 2) * np.cos(w*t + p),
            times[use], signal[use, i], p0=[1, 0, guess, 0])
        fits.append((par[2], par[1]))
    return fits


fits = lattice_decay([8, 16])
print("Random 2D lattice, rms modulus 0.2 (lattice units):")
for w_fit, g_fit in fits:
    g_law = scalar_rate(2, w_fit, 1.0, 0.2**2)
    # tolerance: finite sample, lattice dispersion, higher Born orders
    assert abs(g_fit / g_law - 1) < 0.30
    print(f"  w={w_fit:.4f}: decay {g_fit:.3e}, law {g_law:.3e}")
slope = np.log(fits[1][1] / fits[0][1]) / np.log(fits[1][0] / fits[0][0])
assert abs(slope - 3) < 0.45
print(f"  exponent from the two decays: {slope:.2f}")


# --- Static second-order softening of the shear modulus in d=3 ---
def static_drop_law(rms, speed_ratio_squared):
    return rms**2 * (2 / 5 + 4 / 15 * speed_ratio_squared)


def static_drop_numeric(lam, rms, samples=60, N=15):
    """Periodic random solid, mean shear modulus 1, imposed mean shear."""
    rng = np.random.default_rng(11)
    f = np.fft.fftfreq(N) * N
    k = np.array(np.meshgrid(f, f, f, indexing="ij"))
    k2 = (k**2).sum(0)
    smooth = np.exp(-k2 / (2 * 2.5**2))
    k2[0, 0, 0] = 1
    n = k / np.sqrt(k2)
    E = np.zeros((3, 3, 1, 1, 1))
    E[0, 1] = E[1, 0] = 0.5
    ax = (2, 3, 4)
    drops = []
    for _ in range(samples):
        g = np.fft.ifftn(np.fft.fftn(rng.normal(size=(N,)*3))*smooth).real
        g -= g.mean()
        g *= rms / g.std()
        strain = E + np.zeros((3, 3, N, N, N))
        for _ in range(3):
            tau = np.fft.fftn(2 * g * strain, axes=ax)
            force = 1j * np.einsum("jxyz,ijxyz->ixyz", k, tau)
            along = n * (n * force).sum(0)
            u = (force - along) / k2 + along / ((lam + 2) * k2)
            grad = 1j * np.einsum("ixyz,jxyz->ijxyz", k, u)
            sym = (grad + grad.transpose(1, 0, 2, 3, 4)) / 2
            strain = E + np.fft.ifftn(sym, axes=ax).real
        drops.append(-np.mean(g * strain[0, 1]) / 0.5)
    return np.mean(drops)


print("Static drop of shear modulus, numeric / law:")
for lam in (0.0, 20.0):
    ratio = static_drop_numeric(lam, 0.1) / static_drop_law(0.1, 1/(lam+2))
    assert abs(ratio - 1) < 0.09  # finite sample and finite box
    print(f"  lambda/mu={lam:.0f}: {ratio:.3f}")

# --- Tunnelling average: density dDelta dDelta0/Delta0, weight
#     (Delta0/E)^2, energy fixed at E=1, must integrate to 1 ---
delta = np.linspace(0, 1.3, 1301)[:, None]
log_d0 = np.linspace(-8, 0.3, 1601)[None, :]
E_tls = np.sqrt(delta**2 + np.exp(2 * log_d0))
width = 0.02
peak = np.exp(-(E_tls - 1)**2 / (2*width**2)) / (width*np.sqrt(2*pi))
inner_sum = trapezoid(np.exp(2*log_d0)/E_tls**2 * peak, log_d0[0], axis=1)
tls_average = trapezoid(inner_sum, delta[:, 0])
assert abs(tls_average - 1) < 0.01

# --- Relaxing modulus of one oscillator, frequency exp(-g e), hbar=k=1:
#     fixed-occupation minus isothermal curvature = T C g^2 ---
T0, g0, h = 0.7, 1.4, 1e-3
occupation = 1 / np.expm1(1 / T0)


def curvature(F):
    return (F(h) - 2 * F(0.0) + F(-h)) / h**2


def energy_fixed(e):
    return (occupation + 0.5) * np.exp(-g0 * e)


def free_energy(e):
    return T0 * np.log(2 * np.sinh(np.exp(-g0 * e) / (2 * T0)))


heat = (1/np.expm1(1/(T0+h)) - 1/np.expm1(1/(T0-h))) / (2*h)
relaxing = curvature(energy_fixed) - curvature(free_energy)
assert abs(relaxing / (T0 * heat * g0**2) - 1) < 1e-3

# --- Worked example: silica-like glass, rough typical values ---
rho, c = 2200.0, {"L": 5900.0, "T": 3750.0}
rms_mu, xi, nu, T = 0.40, 0.4e-9, 0.6e12, 10.0
rms_rho, tls_C, gruneisen, excess = 0.05, 3e-4, 1.0, 5.0
w = 2 * pi * nu
mu = rho * c["T"]**2
corr_volume = pi**1.5 * xi**3
W = (rms_mu * mu)**2 * corr_volume
A3 = strengths(3, 0.0, 0.0, W)
rates = born_rates(3, w, rho, c, A3)
rate_T = rates["TT"] + rates["TL"]
rate_L = rates["LL"] + rates["LT"]
q = {a: w / c[a] for a in "LT"}
ps = 1e-12
print("Example inputs (rough, silica-like glass):")
print(f"  density {rho:.0f} kg/m3; cL {c['L']:.0f}, cT {c['T']:.0f} m/s")
print(f"  rms dmu/mu {rms_mu:.2f}; xi {xi*1e9:.2f} nm; T {T:.0f} K")
print(f"  frequency {nu/1e12:.2f} THz; w {w*ps:.4f} rad/ps")
print(f"  shear modulus {mu/1e9:.2f} GPa")
print(f"  correlation volume {corr_volume*1e27:.4f} nm3")
print(f"  W/mu^2 {W/mu**2*1e27:.5f} nm3; qT*xi {q['T']*xi:.3f}")
print("Results:")
print("  rates (1/ns): " +
      ", ".join(f"{ab} {rates[ab]*1e-9:.3f}" for ab in rates))
print(f"  total T {rate_T*1e-9:.3f}, L {rate_L*1e-9:.3f} 1/ns")
print(f"  mean free path T {c['T']/rate_T*1e9:.0f} nm, "
      f"L {c['L']/rate_L*1e9:.0f} nm")
print(f"  wavelength T {c['T']/nu*1e9:.2f} nm; rate_T/w {rate_T/w:.2e}")
half = born_rates(3, w / 2, rho, c, A3)
print(f"  T rate at half frequency {(half['TT']+half['TL'])*1e-9:.4f} 1/ns")

print("Neglected effects:")
finite = tensor_strengths(0.0, 1.0, q, xi)
A_finite = {ab: finite[ab] * W for ab in finite}
r_fin = born_rates(3, w, rho, c, A_finite)
print(f"  finite xi: T rate times {(r_fin['TT']+r_fin['TL'])/rate_T:.3f}")
drop = static_drop_law(rms_mu, (c["T"] / c["L"])**2)
print(f"  second-order drop of cT^2: {100*drop:.1f} %")
soft = {"L": c["L"], "T": c["T"] * np.sqrt(1 - drop)}
r_soft = born_rates(3, w, rho, soft, A3)
print(f"  T rate with cT so lowered: times "
      f"{(r_soft['TT']+r_soft['TL'])/rate_T:.2f}")
r_den = sum(density_rates(3, w, c, rms_rho**2 * corr_volume).values())
print(f"  density rms {rms_rho:.2f} alone: {r_den*1e-9:.3f} 1/ns")
r_K = born_rates(3, w, rho, c, strengths(3, 4*W/9, -2*W/3, W))
print(f"  L rate if bulk modulus is uniform: "
      f"{(r_K['LL']+r_K['LT'])*1e-9:.3f} 1/ns")


def tls_rate(omega, temp):
    return pi * tls_C * omega * np.tanh(sc.hbar*omega/(2*sc.k*temp))


def disorder_rate_T(omega):
    r = born_rates(3, omega, rho, c, A3)
    return r["TT"] + r["TL"]


print(f"  resonant tunnelling absorption, constant C={tls_C:.0e}: {tls_rate(w, T)*1e-9:.3f} 1/ns")
w_cross = brentq(lambda s: disorder_rate_T(s) / tls_rate(s, T) - 1,
                 1e11, 1e14)
print(f"  disorder exceeds this resonant absorption above {w_cross/2/pi/1e12:.3f} THz")


def heat_integrand(x):
    return x**4 * np.exp(-x) / (-np.expm1(-x))**2


debye = (sc.k * (sc.k * T / sc.hbar)**3 / (2 * pi**2)
         * (1 / c["L"]**3 + 2 / c["T"]**3)
         * quad(heat_integrand, 1e-9, 60)[0])
heat_cold = excess * debye
atoms = rho / (60.08e-3 / sc.N_A) * 3
heat_warm = 3 * atoms * sc.k
print(f"  heat capacity: {heat_cold:.2e} J/m3K at {T:.0f} K "
      f"({excess:.0f} x Debye)")
print(f"  classical limit {heat_warm:.2e} J/m3K, used at 300 K")
for temp, cv in ((T, heat_cold), (300.0, heat_warm)):
    bound = w * cv * temp * gruneisen**2 / (2 * rho * c["T"]**2)
    print(f"  anharmonic, modes relaxing in place, if hbar*w << kT, at {temp:.0f} K: {bound*1e-9:.4f} 1/ns")
print("tests ok")
```

Running it gives:

```
Exact ball scattering / Born law, and exponent:
  d=1: ratio 0.9977, exponent 1.999
  d=2: ratio 0.9988, exponent 2.999
  d=3: ratio 0.9992, exponent 4.000
  d=4: ratio 0.9994, exponent 5.000
Exact elastic cylinder / Born law (d=2):
  LL 0.9987, LT 0.9982, TL 0.9982, TT 0.9979
  density only: TT 0.9992, TL 0.9995
Random 2D lattice, rms modulus 0.2 (lattice units):
  w=0.3865: decay 3.175e-04, law 2.887e-04
  w=0.7606: decay 2.649e-03, law 2.200e-03
  exponent from the two decays: 3.13
Static drop of shear modulus, numeric / law:
  lambda/mu=0: 1.021
  lambda/mu=20: 1.037
Example inputs (rough, silica-like glass):
  density 2200 kg/m3; cL 5900, cT 3750 m/s
  rms dmu/mu 0.40; xi 0.40 nm; T 10 K
  frequency 0.60 THz; w 3.7699 rad/ps
  shear modulus 30.94 GPa
  correlation volume 0.3564 nm3
  W/mu^2 0.05702 nm3; qT*xi 0.402
Results:
  rates (1/ns): LL 0.583, LT 3.745, TL 0.481, TT 6.952
  total T 7.433, L 4.327 1/ns
  mean free path T 505 nm, L 1363 nm
  wavelength T 6.25 nm; rate_T/w 1.97e-03
  T rate at half frequency 0.4645 1/ns
Neglected effects:
  finite xi: T rate times 0.925
  second-order drop of cT^2: 8.1 %
  T rate with cT so lowered: times 1.33
  density rms 0.05 alone: 0.204 1/ns
  L rate if bulk modulus is uniform: 4.004 1/ns
  resonant tunnelling absorption, constant C=3e-04: 3.175 1/ns
  disorder exceeds this resonant absorption above 0.431 THz
  heat capacity: 8.72e+03 J/m3K at 10 K (5 x Debye)
  classical limit 2.74e+06 J/m3K, used at 300 K
  anharmonic, modes relaxing in place, if hbar*w << kT, at 10 K: 0.0053 1/ns
  anharmonic, modes relaxing in place, if hbar*w << kT, at 300 K: 50.0849 1/ns
tests ok
```
